# Piezoelectric polarisation of coherent zinc-blende films on (111) and (001)

A 7 nm In$_{0.2}$Ga$_{0.8}$As well in GaAs can be drawn with flat bands when it is grown on (001). If the same drawing is used for growth on (111), it misses, in the linear model below, a potential step of about 0.2 V across the well. The mismatch and the material are the same in both cases. What differs is how the strain lies relative to the cube axes, and the result below turns that difference into a number.

## Setting and conventions

A cubic film of zinc-blende structure with free lattice constant $a_f$ lies on a thick substrate of the same structure and orientation with lattice constant $a_s$. The unit normal $\mathbf n$ points out of the substrate. All components refer to the cube axes $x,y,z$, and repeated indices are summed unless stated otherwise. The assumptions are:

1. **Coherence.** Every in-plane lattice vector of the film takes the length and direction of its substrate counterpart. The in-plane strain is $e=a_s/a_f-1$, negative for a compressed film.
2. **No normal traction**, $\sigma_{ij}n_j=0$. This holds at a free surface. It also holds for a well buried between barriers matched to the substrate, because the barriers are unstrained and traction is continuous.
3. **Linear response**, with an elastically stable crystal and the electric field set to zero in the elastic problem. Remark 3 restores the field.

The direction $[111]$ points from a cation to the anion along the one bond parallel to it. The shear strain is $\gamma_{yz}=2\varepsilon_{yz}$, and $e_{14}$ is defined by $P_x=e_{14}\gamma_{yz}$. I write $K=C_{11}+2C_{12}$, which is three times the bulk modulus.

**Theorem.** Under these assumptions the film has

$$\mathbf P\cdot\mathbf n=-2\sqrt3\,e_{14}\,\frac{C_{11}+2C_{12}}{C_{11}+2C_{12}+4C_{44}}\,e\qquad\text{for }\mathbf n=[111]/\sqrt3,$$

with no in-plane polarisation, and $\mathbf P=0$ for $\mathbf n=[001]$.

## Three lemmas

**Lemma 1 (one constant).** In $P_i=e_{ijk}\varepsilon_{jk}$ the coefficient $e_{ijk}$ equals $e_{14}$ when $i,j,k$ are all different, and is zero otherwise. There is no polarisation at zero strain.

*Proof.* The twofold rotation about $z$ reverses $x$ and $y$, so it multiplies $e_{ijk}$ by $(-1)^{N_x+N_y}$, where $N_x$ counts how often $x$ occurs among the indices. Since the crystal is unchanged, a nonzero coefficient needs $N_x+N_y$ even. The rotation about $x$ likewise needs $N_y+N_z$ even. Thus $N_x,N_y,N_z$ have the same parity. Their sum is 3, so all are odd, and each equals 1.

The threefold rotation about $[111]$ permutes the axes cyclically, so $e_{xyz}=e_{yzx}=e_{zxy}$. The symmetry of strain allows $e_{ijk}=e_{ikj}$. All six coefficients are therefore equal. Then $P_x=e_{xyz}\varepsilon_{yz}+e_{xzy}\varepsilon_{zy}=2e_{xyz}\varepsilon_{yz}=e_{xyz}\gamma_{yz}$, which identifies their value as $e_{14}$.

A polarisation at zero strain would be a vector unchanged by both twofold rotations. The first removes its $x$ and $y$ components, the second its $z$ component. $\square$

**Lemma 2 (form of the strain).** Coherence leaves one unknown vector $\mathbf c$, and

$$\varepsilon_{ij}=e\,\delta_{ij}+\tfrac12(c_in_j+n_ic_j).$$

*Proof.* Let $F$ be the deformation gradient, which maps vectors of the free film to those of the strained film. For every $\mathbf t\perp\mathbf n$ coherence requires $F\mathbf t=(1+e)\mathbf t$. The matrix $F-(1+e)I$ therefore annihilates all in-plane vectors and acts on the component along $\mathbf n$ alone:

$$F_{ij}=(1+e)\delta_{ij}+c_in_j .$$

The symmetric part of $F-I$ is the linear strain. The antisymmetric part is a rigid rotation. $\square$

**Lemma 3 (equation for $\mathbf c$).** The vector $\mathbf c$ is the unique solution of

$$A_{ik}c_k=-Ke\,n_i,\qquad A_{ik}=C_{ijkl}n_jn_l .$$

*Proof.* Write the cubic elastic tensor as

$$C_{ijkl}=C_{12}\delta_{ij}\delta_{kl}+C_{44}(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk})+H S_{ijkl},$$

where $H=C_{11}-C_{12}-2C_{44}$ and $S_{ijkl}=1$ if all four indices are equal, and 0 otherwise. As a check, $C_{xxxx}=C_{12}+2C_{44}+H=C_{11}$. Setting $k=l$ and summing gives

$$C_{ijkk}=(3C_{12}+2C_{44}+H)\delta_{ij}=K\delta_{ij}.$$

Because $C_{ijkl}$ is symmetric in $k,l$, the strain of Lemma 2 produces the stress

$$\sigma_{ij}=C_{ijkl}\varepsilon_{kl}=Ke\,\delta_{ij}+C_{ijkl}c_kn_l .$$

Multiplying by $n_j$ and demanding zero traction gives the stated equation.

For uniqueness, $c_iA_{ik}c_k=C_{ijkl}c_in_jc_kn_l$ is twice the elastic energy density of the strain $s_{ij}=\frac12(c_in_j+n_ic_j)$. Stability makes it positive unless $s=0$. If $s=0$, then $n_is_{ij}n_j=\mathbf c\cdot\mathbf n=0$, after which $s_{ij}n_j=\frac12c_i=0$. So $A$ is positive definite and can be inverted. $\square$

Contracting the tensor with $n_jn_l$ gives the explicit matrix, with no sum over $i$ in the last term:

$$A_{ik}=C_{44}\delta_{ik}+(C_{12}+C_{44})n_in_k+H n_i^2\delta_{ik}.\tag{1}$$

## Proof of the theorem

Insert Lemma 2 into $P_i=e_{ijk}\varepsilon_{jk}$. The isotropic part gives $e\,e_{ijj}=0$, since two equal indices make the coefficient vanish. The rest is $P_i=e_{ijk}c_jn_k$, or

$$P_x=e_{14}(c_yn_z+c_zn_y)\quad\text{and cyclic permutations}.\tag{2}$$

**The (111) film.** Here $n_i^2=1/3$ for each $i$, so (1) gives

$$A\mathbf n=\left[C_{44}+C_{12}+C_{44}+\tfrac13(C_{11}-C_{12}-2C_{44})\right]\mathbf n=\frac{K+4C_{44}}3\,\mathbf n .$$

The normal is an eigenvector, and Lemma 3 yields

$$\mathbf c=c\,\mathbf n,\qquad c=-\frac{3Ke}{K+4C_{44}} .$$

Each product $n_yn_z$ equals $1/3$, so (2) gives $P_x=P_y=P_z=\frac23e_{14}c$. The vector lies along $\mathbf n$, and

$$\mathbf P\cdot\mathbf n=\sqrt3\,P_x=\frac{2}{\sqrt3}e_{14}c=-2\sqrt3\,e_{14}\frac{K}{K+4C_{44}}e .$$

**The (001) film.** Now $\mathbf n=(0,0,1)$, and (1) gives $A\mathbf n=(C_{44}+C_{12}+C_{44}+H)\mathbf n=C_{11}\mathbf n$. Hence $\mathbf c=-(Ke/C_{11})\mathbf n$. Both $\mathbf c$ and $\mathbf n$ have a $z$ component alone, whereas every term in (2) multiplies components along two different axes. All three components of $\mathbf P$ vanish. $\square$

The strains follow from the same vectors. For (111),

$$\varepsilon_\perp=e+c=-\frac{2(K-2C_{44})}{K+4C_{44}}e,\quad
\varepsilon_{xx}=e+\frac c3=\frac{4C_{44}}{K+4C_{44}}e,\quad
\varepsilon_{xy}=\frac c3=-\frac{K}{K+4C_{44}}e .$$

For (001), $\varepsilon_\perp=e(1-K/C_{11})=-(2C_{12}/C_{11})e$ and all cube-axis shears are zero.

## Remarks on meaning and limits

**Remark 1 (what the elastic factor does).** Stretching along a cube axis treats the four bonds of an atom alike, while stretching along $[111]$ singles one out and shifts the two sublattices against each other. This shift is only one part of $e_{14}$. It moves the negative anion back along the stretched bond and contributes a positive term. The other part is the redistribution of the valence electrons with the sublattices held in place. In GaAs that part is negative and larger, which is why $e_{14}<0$ in the example below. The factor $K/(K+4C_{44})$ says how much of the mismatch becomes such a shear. For $C_{44}\to\infty$ shear is forbidden, the film changes size isotropically and $\mathbf P\to0$. For $C_{44}\to0$ the diagonal strains vanish, the mismatch is taken up by shear alone, and $|\mathbf P\cdot\mathbf n|$ approaches its upper bound $2\sqrt3|e_{14}e|$.

**Remark 2 (the two faces).** Replacing $\mathbf n$ by $-\mathbf n$ reverses $\mathbf c$ by Lemma 3 and leaves the strain unchanged. The vector $\mathbf P$ therefore stays fixed in the crystal, and $\mathbf P\cdot\mathbf n$ changes sign between the two polar faces.

**Remark 3 (the field and its back-action).** Let a (111) well without free charge lie between thick, field-free barriers. Continuity of the normal displacement gives $\epsilon E+\mathbf P\cdot\mathbf n=0$ in the well, where $\epsilon$ is the permittivity at fixed strain. To lowest order $E=-\mathbf P\cdot\mathbf n/\epsilon$.

This field also strains the film, since $\sigma_{ij}=C_{ijkl}\varepsilon_{kl}-e_{kij}E_k$. With $E_k=En_k$, the extra traction is $-E\,e_{kij}n_kn_j=-E\,e_nn_i$, where $e_n=2e_{14}/\sqrt3$. Using $\lambda=(K+4C_{44})/3$ and $c_0$ for the value of $c$ at zero field, the two conditions are

$$\lambda c=\lambda c_0+e_nE,\qquad \epsilon E+e_nc=0 .$$

Eliminating $c$ gives $E(\epsilon+e_n^2/\lambda)=-e_nc_0$, and so

$$E=-\frac{e_nc_0}{\epsilon}\,\frac1{1+k^2},\qquad k^2=\frac{e_n^2}{\epsilon\lambda}.$$

Since $e_nc_0$ is the polarisation of the theorem, back-action divides the field by $1+k^2$. On (001) a normal field adds the traction $-Ee_{ziz}=0$, so it leaves $\mathbf c$ unchanged and the linear piezoelectric polarisation zero.

**Remark 4 (beyond linear strain on (001)).** A (001) film with equal in-plane strains and no shear retains the twofold rotations about $z$ and $x$. As in Lemma 1, no vector survives both. The bulk polarisation induced by this strain at zero field thus vanishes at every order, provided the strained crystal does not itself break the symmetry.

Unequal relaxation along the two in-plane $\langle110\rangle$ directions does break it. It produces a shear $\gamma_{xy}$, and then $P_z=e_{14}\gamma_{xy}$.

**Remark 5 (other normals).** For $\mathbf n=[110]/\sqrt2$, equation (1) gives $A\mathbf n=\frac12(C_{11}+C_{12}+2C_{44})\mathbf n$, so $\mathbf c=c\,\mathbf n$ with $c=-2Ke/(C_{11}+C_{12}+2C_{44})$. By (2), $P_x=P_y=0$ and $P_z=e_{14}c$. The film is polarised, but in its own plane. A zero normal component therefore does not imply zero polarisation.

Next tilt a (001) surface by a small angle $\delta$ towards $[111]$, so that $n_x=n_y\simeq\delta/\sqrt2$. To first order, the $y$ row of Lemma 3 reads

$$C_{44}c_y+(C_{12}+C_{44})n_yc_z=-Ken_y=C_{11}c_zn_y,$$

because $c_z=-Ke/C_{11}$ at this order. Hence $c_y=n_yc_z(C_{11}-C_{12}-C_{44})/C_{44}$, and (2) gives

$$P_x\simeq e_{14}n_yc_z\,\frac{C_{11}-C_{12}}{C_{44}} .$$

$P_y$ is the same. The in-plane polarisation is linear in the tilt. The normal component is $2e_{14}(c_xn_yn_z+c_yn_zn_x+c_zn_xn_y)$, in which every term is of order $\delta^2$.

## A (111) InGaAs well in numbers

Take rough values for In$_{0.2}$Ga$_{0.8}$As on GaAs: $a_f=0.573$ nm, $a_s=0.565$ nm, $C_{11},C_{12},C_{44}=112,52,56$ GPa, $e_{14}=-14\ \mu$C/cm$^2$, relative permittivity 13, gap 1.2 eV and well width 7 nm.

The mismatch is $e=0.565/0.573-1=-1.396\%$. With $K=112+104=216$ GPa and $K+4C_{44}=440$ GPa, the elastic factor is 0.4909. The film expands by 0.66% along $[111]$, and each cube-axis shear is $\varepsilon_{xy}=0.685\%$. Then

$$\mathbf P\cdot\mathbf n=-2\sqrt3\,(-14)(0.4909)(-0.01396)=-0.332\ \mu\text{C/cm}^2=-0.00332\ \text{C/m}^2 .$$

Two negative factors, $e_{14}$ and $e$, meet the minus sign of the theorem, so $\mathbf P$ points along $-[111]$. The bound charge at each interface is $2.1\times10^{12}$ elementary charges per cm$^2$, positive at the lower interface and negative at the upper one for growth along $+[111]$. The field points from the first to the second:

$$E=+0.289\ \text{MV/cm},\qquad E\times7\ \text{nm}=0.202\ \text{V}.$$

An electron's potential energy therefore rises by 0.20 eV along $+[111]$. This is 17% of the gap. A carrier cannot gain the gap energy from the field within the well, and the band edges do not overlap there, so in this model the field of the well alone drives neither impact ionisation nor interband tunnelling confined to the well.

At the same mismatch, the (001) film expands by 1.30% along its normal, more than the (111) film, yet has no polarisation. The (110) film has $P_z=-0.306\ \mu$C/cm$^2$ in its plane and no normal component.

**An atomistic test.** The theorem was compared with a crystal of charged sublattices in which each atom has four bonds $\mathbf r_i$. In units of the lattice constant and the sublattice charge, its energy per two-atom cell is

$$U=\tfrac12\sum_i(r_i^2-d^2)^2+0.2\sum_{i<j}(\mathbf r_i\cdot\mathbf r_j+d^2/3)^2,\qquad d^2=3/16 .$$

The $\mathbf r_i$ run from a cation to its four anions, and charge is counted in units of the anion charge. This unit is negative. A positive unit would reverse the signs of both $e_{14}$ and $\mathbf P$ below and leave the comparison unchanged. In physical sign the model therefore has $e_{14}>0$, opposite to the InGaAs value, because rigid point charges contain the sublattice shift alone and not the electronic part of Remark 1. The comparison tests the elastic factor and the geometry, not the sign or size of $e_{14}$ in a real compound.

Small strains of this crystal give $C_{11},C_{12},C_{44}=0.4000,0.2000,0.1667$ and $e_{14}=-0.6667$. Relaxing the atoms of its (111) film gives $\mathbf P\cdot\mathbf n/e=1.25967$, and the theorem with these constants gives the same digits. At a finite strain of $-1.4\%$ the sublattices shift by $4.4\times10^{-3}$ lattice constants on (111). On (001) the shift is $1.4\times10^{-13}$, which is numerical noise, as Remark 4 requires.

## Where the linear result bends

**Second-order piezoelectricity** is the largest correction to the polarisation estimated here. With $\gamma=2\varepsilon_{xy}$, symmetry allows on (111)

$$P_x^{(2)}=(B_{114}+2B_{124})\varepsilon_{xx}\gamma+B_{156}\gamma^2 .$$

Rough coefficients are $B_{114},B_{124},B_{156}=-50,-400,-50\ \mu$C/cm$^2$. With $\varepsilon_{xx}=-0.711\%$ and $\gamma=1.37\%$,

$$\sqrt3\,P_x^{(2)}\simeq\sqrt3\,(0.083-0.009)\simeq0.127\ \mu\text{C/cm}^2 .$$

This opposes the linear term and amounts to 38% of it. With these constants the total is $-0.205\ \mu$C/cm$^2$ and the field falls to 0.18 MV/cm. Both figures depend on which $e_{14}$ is paired with the second-order coefficients, so the two orders should be taken from one consistent set. With $e_{14}=-21\ \mu$C/cm$^2$ and the same second-order coefficients, for example, the correction is about a quarter of the linear term and the total field is 0.32 MV/cm. Reversing the sign of $e$ at fixed coefficients reverses the linear term but not the quadratic one, so in a stretched film the two would add. The ratio grows in proportion to $|e|$, and at this mismatch the linear formula gives the sign and the scale, not a precise field. Third-order terms have not been estimated.

**Smaller corrections.** Back-action has $k^2=0.15\%$. Dividing the mismatch by $a_s$ instead of $a_f$ changes it by 1.4%. An expansion difference of roughly $0.3\times10^{-6}$ K$^{-1}$ over 300 K changes the strain by 0.6% of its value.

On (001), a 2° tilt towards $[111]$ gives 0.014 $\mu$C/cm$^2$ in the plane and 0.0005 $\mu$C/cm$^2$ along the normal, in magnitude. A shear $\gamma_{xy}=0.1\%$ gives 0.014 $\mu$C/cm$^2$ along the normal, so for these two cases unequal relaxation matters more for the normal field.

**Loss of coherence.** A dislocation lying along $[1\bar10]$ with Burgers vector $\frac12a_s[101]$ has length $b=0.400$ nm, makes an angle $\beta=60^\circ$ with its line, and relieves misfit through its in-plane edge part $b_m=0.115$ nm. It becomes favourable at the thickness $h$ where the released misfit work equals the line energy:

$$M|e|b_mh=\frac{Gb^2(1-\nu\cos^2\beta)}{4\pi(1-\nu)}\left[\ln\frac hb+1\right].$$

The right side is the usual isotropic estimate, taken here as an input with averaged $G=45.6$ GPa and $\nu=0.239$. The biaxial modulus $M$ follows from the stress in Lemma 3. For a unit vector $\mathbf t\perp\mathbf n$ on (111), $t_it_jC_{ijkl}n_kn_l=C_{12}+H/3$, so

$$M=K-\frac{3K(C_{12}+H/3)}{K+4C_{44}}=\frac{6C_{44}K}{K+4C_{44}}=164.9\ \text{GPa}.$$

The balance gives $h\approx12$ nm for an uncapped film, and the 7 nm well lies below this. The limit belongs to this dislocation, which can glide in from the surface on an inclined $\{111\}$ plane. A Burgers vector in the film plane, $\frac12a_s[10\bar1]$, has $b_m=0.346$ nm, and the same estimate then gives only $h\approx2.6$ nm. Such a dislocation cannot glide in from the surface, because its glide plane is parallel to the interface. The well is therefore not shown to be coherent in equilibrium: by this estimate, its coherence relies on such dislocations failing to form during growth. Partial dislocations, which have their own thresholds, are not considered here.

**Real wells.** The material constants are rough. The result is proportional to $e_{14}$, so a 10% error there moves the linear polarisation by 10%.

Mobile charge weakens the field. Electrons at the lower interface and holes at the upper one would cancel it at $2.1\times10^{12}$ cm$^{-2}$ each, but carriers spread through the well reduce the potential step by less at the same density. This density is a count of charge, not a filling the well can be assumed to hold. The linear step of 0.20 eV exceeds the conduction-band offset, roughly 0.13 to 0.15 eV, so between field-free barriers the lowest electron level is bound by only a few tens of meV. At this density $n_s$, an electron mass $m^*$ near 0.06 free-electron masses puts the Fermi level $\pi\hbar^2n_s/m^*\approx0.08$ eV above that level, and electrons would spill into the barrier.

Even without carriers, a device can break the assumption of field-free barriers. In a periodic stack with no average field, wells of width $L_w$ and barriers of width $L_b$ obey $L_wE_w+L_bE_b=0$ and, for equal permittivities, $\epsilon E_w+\mathbf P\cdot\mathbf n=\epsilon E_b$. Substituting $E_b=-L_wE_w/L_b$ gives

$$E_w=-\frac{\mathbf P\cdot\mathbf n}{\epsilon}\,\frac{L_b}{L_w+L_b}.$$

Equal widths halve the field, to 0.14 MV/cm in the linear model.

The theorem covers zinc-blende nitrides with their own constants. It does not cover wurtzite nitrides, whose polar axis permits a polarisation even without strain and invalidates Lemma 1. The main values for the example are in the numerical output below.

## Numbers as computed

```
INPUTS (rough, In0.2Ga0.8As film on GaAs)
a_s, a_f = 0.565, 0.573 nm
C11, C12, C44 = 112, 52, 56 GPa
e14 = -14.0 uC/cm2; relative permittivity = 13.0
well width = 7.0 nm; gap = 1.2 eV
STRAIN
in-plane strain e_par = -1.396 %
K = 216 GPa; K+4C44 = 440 GPa
K/(K+4C44) = 0.4909
(111) normal strain = 0.660 %
(111) cube-axis diagonal strain = -0.711 %
(111) cube-axis shear strain eps_xy = 0.685 %
(001) normal strain = 1.296 %
POLARISATION, LINEAR MODEL
(111) P_x = -0.1919 uC/cm2
(111) P.n = -0.3324 uC/cm2 = -0.003324 C/m2
(001) |P| = 0.0e+00 uC/cm2
(110) P.n = 0.0e+00 uC/cm2 (magnitude)
(110) in-plane P_z = -0.3059 uC/cm2
(111) interface charge = 2.075e+12 e/cm2
(111) field along n = 0.2888 MV/cm
potential drop over well = 0.2021 V
NEGLECTED EFFECTS
B114, B124, B156 = -50, -400, -50 uC/cm2
second-order P.n = 0.1272 uC/cm2
second-order / linear = -38.3 %
P.n with second order = -0.2052 uC/cm2
field with second order = 0.1783 MV/cm
back-action k^2 = 0.155 %
strain-reference ambiguity = 1.4 %
thermal mismatch / strain (300 K change) = 0.64 %
(001) miscut 2 deg to [111]: P.n = -0.00053 uC/cm2
(001) same miscut: in-plane |P| = 0.0141 uC/cm2
(001) shear gamma_xy = 0.1 %: P_z = -0.0140 uC/cm2
(111) biaxial modulus = 164.9 GPa
average shear modulus = 45.6 GPa; Poisson ratio = 0.239
Burgers length = 0.400 nm; misfit part = 0.115 nm
relaxation thickness, uncapped film = 11.8 nm
potential drop / gap = 16.8 %
ATOMISTIC TEST (model units)
C11, C12, C44 = 0.4000, 0.2000, 0.1667
e14 = -0.6667; P.n/e_par atoms = 1.25967
P.n/e_par formula = 1.25967; relative gap = 3.0e-08
sublattice shift at -1.4 %: (001) 1.4e-13 a
sublattice shift at -1.4 %: (111) 4.4e-03 a
```
